# Hydrogen polarisability and two ceilings from the first excitation energy: test program

```python
"""Static polarisability of ground-state hydrogen and two upper bounds.

Result under test (atomic units, fixed nucleus, nonrelativistic):
    alpha = 9/2  <=  2<z^2>/w1 = 16/3  <=  1/w1^2 = 64/9
alpha : minus the second derivative of the energy with respect to the field
w1    : first dipole-allowed excitation energy, 3/8 hartree
f_n   : oscillator strength 2 w_n |<n|z|0>|^2, whose sum is 1
The sums use a Laguerre basis, which also discretises the continuum.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import eval_genlaguerre, gammaln

NODES, WEIGHTS = np.polynomial.laguerre.laggauss(45)


def radial_basis(l, size, decay):
    """Orthonormal radial functions u(r), u'(r), with root weights included."""
    x = NODES
    k = np.arange(size)[:, None]
    a = 2.0 * l + 2.0
    norm = np.exp(0.5 * (gammaln(k + 1) - gammaln(k + a + 1)))
    factor = norm * np.sqrt(WEIGHTS)
    lag = eval_genlaguerre(k, a, x)
    dlag = -np.where(k > 0, eval_genlaguerre(np.maximum(k - 1, 0), a + 1, x), 0.0)
    u = factor * x**(l + 1) * lag
    du = 2 * decay * factor * (x**l * (l + 1 - x / 2) * lag + x**(l + 1) * dlag)
    return x / (2 * decay), u, du


def radial_hamiltonian(l, r, u, du, mass=1.0):
    potential = l * (l + 1) / (2 * mass * r**2) - 1 / r
    return du @ du.T / (2 * mass) + (u * potential) @ u.T


def dipole_spectrum(mass=1.0, size=30, decay=0.8):
    """Excitation energies, squared z elements and <z^2> of the 1s state."""
    r, us, dus = radial_basis(0, size, decay)
    _, up, dup = radial_basis(1, size, decay)
    assert np.allclose(us @ us.T, np.eye(size), atol=1e-8)
    assert np.allclose(up @ up.T, np.eye(size), atol=1e-8)
    es, cs = np.linalg.eigh(radial_hamiltonian(0, r, us, dus, mass))
    ep, cp = np.linalg.eigh(radial_hamiltonian(1, r, up, dup, mass))
    ground = cs[:, 0] @ us
    elements = cp.T @ (up @ (r * ground)) / np.sqrt(3)
    return ep - es[0], elements**2, np.sum(ground**2 * r**2) / 3


def energy_in_field(field, size=12, lmax=4):
    """Lowest energy of H0 + field*z in a basis of several angular momenta."""
    h = np.zeros((size * (lmax + 1),) * 2)
    previous = None
    for l in range(lmax + 1):
        r, u, du = radial_basis(l, size, 1.0)
        here = slice(l * size, (l + 1) * size)
        h[here, here] = radial_hamiltonian(l, r, u, du)
        if l > 0:
            below = slice((l - 1) * size, l * size)
            angular = l / np.sqrt((2 * l - 1) * (2 * l + 1))
            block = field * angular * (previous * r) @ u.T
            h[below, here] = block
            h[here, below] = block.T
        previous = u
    return np.linalg.eigvalsh(h)[0]


# Symbolic first-order wavefunction and exact polarisability
X, Y, Z, R = sp.symbols("x y z r", positive=True)
radius = sp.sqrt(X**2 + Y**2 + Z**2)
psi0 = sp.exp(-radius) / sp.sqrt(sp.pi)
psi1 = -Z * (1 + radius / 2) * psi0
laplacian = sum(sp.diff(psi1, q, 2) for q in (X, Y, Z))
residual = -laplacian / 2 - psi1 / radius + psi1 / 2 + Z * psi0
assert sp.simplify(residual / psi0) == 0
density = 4 * R**2 * sp.exp(-2 * R)
z2_exact = sp.integrate(density * R**2 / 3, (R, 0, sp.oo))
z2r_exact = sp.integrate(density * R**3 / 3, (R, 0, sp.oo))
alpha_exact = 2 * z2_exact + z2r_exact
assert alpha_exact == sp.Rational(9, 2)
r21 = R * sp.exp(-R / 2) / (2 * sp.sqrt(6))
z_2p = sp.integrate(r21 * 2 * sp.exp(-R) * R**3, (R, 0, sp.oo)) / sp.sqrt(3)
assert sp.simplify(z_2p**2 - sp.Rational(2**15, 3**10)) == 0

# Derived values
alpha = float(alpha_exact)
z2, z2r = float(z2_exact), float(z2r_exact)
w1, w2 = 3 / 8, 4 / 9
strength_ceiling = 1 / w1**2
closure_ceiling = 2 * z2 / w1
floor = (2 * z2)**2
line = float(z_2p**2)
f_line = 2 * w1 * line
alpha_line = 2 * line / w1
sharper = alpha_line + 2 * (z2 - line) / w2

# Explicit sums over the diagonalised spectrum
w, zsq, z2_num = dipole_spectrum()
f = 2 * w * zsq
alpha_sum = np.sum(f / w**2)
assert abs(w[0] - w1) < 1e-8 and abs(w[1] - w2) < 1e-8
assert abs(zsq[0] - line) < 1e-8
assert abs(f.sum() - 1) < 1e-7
assert abs(zsq.sum() - z2) < 1e-8 and abs(z2_num - z2) < 1e-8
assert abs(alpha_sum - alpha) < 1e-7
assert abs(1 / w[0]**2 - 64 / 9) < 1e-6
assert abs(2 * z2_num / w[0] - 16 / 3) < 1e-6
assert floor < alpha_sum < sharper < closure_ceiling < strength_ceiling

# Polarisability from energies in a finite field
field_si = 1.0e9
field = field_si / const.physical_constants["atomic unit of electric field"][0]
e_zero = energy_in_field(0.0)
assert abs(e_zero + 0.5) < 1e-10
a_one = -2 * (energy_in_field(field) - e_zero) / field**2
a_two = -2 * (energy_in_field(2 * field) - e_zero) / (2 * field)**2
alpha_field = (4 * a_one - a_two) / 3
# The tolerance covers the fourth-power field term left by extrapolation.
assert abs(alpha_field - alpha) < 1e-5
nonlinear = a_one / alpha - 1

# Oscillator with the same first excitation energy: both bounds are reached
step = 0.25
grid = step * np.arange(-60, 61)
diff = np.subtract.outer(np.arange(121), np.arange(121))
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 6, (-1.0)**np.abs(diff) / safe**2) / step**2
eo, co = np.linalg.eigh(kinetic + np.diag(w1**2 * grid**2 / 2))
wo = eo[1:] - eo[0]
xsq = (co[:, 1:].T @ (grid * co[:, 0]))**2
alpha_osc = np.sum(2 * xsq / wo)
closure_osc = 2 * np.sum(grid**2 * co[:, 0]**2) / wo[0]
assert abs(alpha_osc - strength_ceiling) < 1e-7
assert abs(closure_osc - alpha_osc) < 1e-7

# Nuclear motion
ratio = const.m_e / const.m_p
mu = 1 / (1 + ratio)
wm, zm, _ = dipole_spectrum(mass=mu)
alpha_mu = np.sum(2 * zm / wm)
assert abs(alpha_mu / alpha - mu**-3) < 1e-7

# Tunnelling exponent through a triangular barrier of height 1/2 hartree
tunnel = 2 * quad(lambda s: np.sqrt(max(1 - 2 * field * s, 0.0)), 0, 0.5 / field)[0]
assert abs(tunnel * 3 * field / 2 - 1) < 1e-6

# Dilute gas and the plasma-frequency form of the strength bound
bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy in eV"][0]
n_si = 1.0e25
chi = 4 * np.pi * n_si * bohr**3 * np.array([alpha, closure_ceiling, strength_ceiling])
plasma = const.hbar * np.sqrt(n_si * const.e**2 / (const.epsilon_0 * const.m_e)) / const.e
assert abs((plasma / (w1 * hartree))**2 / chi[2] - 1) < 1e-7
local_field = 1 / (1 - chi[0] / 3) - 1
A3 = (bohr * 1e10)**3

print(f"First excitation energy: {w1:.4f} hartree = {w1*hartree:.3f} eV")
print(f"Second p excitation energy: {w2:.4f} hartree")
print(f"<z^2>: {z2:.4f} bohr^2")
print(f"<z^2 r>: {z2r:.4f} bohr^3")
print(f"Exact polarisability: {alpha:.4f} a.u. = {alpha*A3:.4f} A^3")
print(f"Closure ceiling: {closure_ceiling:.4f} a.u. = {closure_ceiling*A3:.4f} A^3")
print(f"Strength ceiling: {strength_ceiling:.4f} a.u. = {strength_ceiling*A3:.4f} A^3")
print(f"Closure overshoot: {100*(closure_ceiling/alpha-1):.2f} %")
print(f"Strength overshoot: {100*(strength_ceiling/alpha-1):.2f} %")
print(f"Cauchy-Schwarz floor: {floor:.4f} a.u.")
print(f"Sum over spectrum, polarisability: {alpha_sum:.7f} a.u.")
print(f"Sum over spectrum, oscillator strength: {f.sum():.7f}")
print(f"Finite-field polarisability, extrapolated: {alpha_field:.6f} a.u.")
print(f"1s-2p squared z element: {line:.5f} bohr^2")
print(f"1s-2p oscillator strength: {f_line:.5f}")
print(f"Oscillator strength above first line: {1-f_line:.5f}")
print(f"1s-2p part of polarisability: {alpha_line:.4f} a.u.")
print(f"Remaining part of polarisability: {alpha-alpha_line:.4f} a.u.")
print(f"1s-2p share of polarisability: {100*alpha_line/alpha:.2f} %")
print(f"Sharper ceiling, first line kept: {sharper:.4f} a.u.")
print(f"Sharper ceiling overshoot: {100*(sharper/alpha-1):.2f} %")
print(f"Effective energy, strength form: {alpha**-0.5:.4f} hartree")
print(f"Effective energy, closure form: {2*z2/alpha:.4f} hartree")
print(f"Oscillator of same gap, polarisability: {alpha_osc:.4f} a.u.")
print(f"Oscillator of same gap, closure ceiling: {closure_osc:.4f} a.u.")
print(f"Gas density: {n_si*1e-6:.1e} cm^-3")
print(f"Gas plasma energy: {plasma:.4f} eV")
print(f"Gas epsilon-1, exact polarisability: {chi[0]:.3e}")
print(f"Gas epsilon-1, closure ceiling: {chi[1]:.3e}")
print(f"Gas epsilon-1, strength ceiling: {chi[2]:.3e}")
print(f"Local-field relative change of epsilon-1: {local_field:.2e}")
print(f"Polarisability with reduced mass: {alpha_mu:.5f} a.u.")
print(f"Reduced-mass relative change: {100*(alpha_mu/alpha-1):.3f} %")
print(f"Test field: {field_si*1e-8:.1f} MV/cm = {field:.6f} a.u.")
print(f"Nonlinear relative change at test field: {nonlinear:.2e}")
print(f"Tunnelling exponent at test field: {tunnel:.1f}")
print(f"Fine-structure constant squared: {const.fine_structure**2:.2e}")
print("tests ok")
```

It prints:

```
First excitation energy: 0.3750 hartree = 10.204 eV
Second p excitation energy: 0.4444 hartree
<z^2>: 1.0000 bohr^2
<z^2 r>: 2.5000 bohr^3
Exact polarisability: 4.5000 a.u. = 0.6668 A^3
Closure ceiling: 5.3333 a.u. = 0.7903 A^3
Strength ceiling: 7.1111 a.u. = 1.0538 A^3
Closure overshoot: 18.52 %
Strength overshoot: 58.02 %
Cauchy-Schwarz floor: 4.0000 a.u.
Sum over spectrum, polarisability: 4.5000000 a.u.
Sum over spectrum, oscillator strength: 1.0000000
Finite-field polarisability, extrapolated: 4.499999 a.u.
1s-2p squared z element: 0.55493 bohr^2
1s-2p oscillator strength: 0.41620
Oscillator strength above first line: 0.58380
1s-2p part of polarisability: 2.9596 a.u.
Remaining part of polarisability: 1.5404 a.u.
1s-2p share of polarisability: 65.77 %
Sharper ceiling, first line kept: 4.9624 a.u.
Sharper ceiling overshoot: 10.28 %
Effective energy, strength form: 0.4714 hartree
Effective energy, closure form: 0.4444 hartree
Oscillator of same gap, polarisability: 7.1111 a.u.
Oscillator of same gap, closure ceiling: 7.1111 a.u.
Gas density: 1.0e+19 cm^-3
Gas plasma energy: 0.1174 eV
Gas epsilon-1, exact polarisability: 8.380e-05
Gas epsilon-1, closure ceiling: 9.931e-05
Gas epsilon-1, strength ceiling: 1.324e-04
Local-field relative change of epsilon-1: 2.79e-05
Polarisability with reduced mass: 4.50736 a.u.
Reduced-mass relative change: 0.163 %
Test field: 10.0 MV/cm = 0.001945 a.u.
Nonlinear relative change at test field: 9.34e-05
Tunnelling exponent at test field: 342.8
Fine-structure constant squared: 5.33e-05
tests ok
```
